\section*{Exact transmission through an inverted parabolic barrier and Kemble's formula, part 2}

An electron of constant mass $m$ and energy $E$ moves along $x$ and meets, from the left, a barrier with a parabolic top. The question is what fraction $T$ of the incident flux is transmitted and what fraction $R$ is reflected. The state is stationary and there is no inelastic scattering. The potential energy is
\begin{equation}
V(x)=V_0-\tfrac12 kx^2,\qquad k>0,\qquad -\infty<x<\infty .
\end{equation}
A frequency, a length and a scaled energy are defined by
\begin{equation}
\omega=\sqrt{\frac{k}{m}},\qquad \ell=\sqrt{\frac{\hbar}{m\omega}},\qquad
\varepsilon=\frac{E-V_0}{\hbar\omega}.
\end{equation}
Thus $\varepsilon$ is negative below the top and positive above it, and $k\ell^2=\hbar\omega$. Near the top a classical particle obeys $\ddot x=\omega^2x$. With $x=\ell\xi$, the wave function $\psi(x)=\varphi(\xi)$ obeys $\varphi''+(\xi^2+2\varepsilon)\varphi=0$, where primes on $\varphi$ denote derivatives with respect to $\xi$.

On the right there is only an outgoing wave. The exact solution with this property has $T/R=e^{2\pi\varepsilon}$ and $T+R=1$, so that
\begin{equation}
T=\frac1{1+e^{-2\pi\varepsilon}},\qquad R=\frac1{1+e^{2\pi\varepsilon}} .
\label{eq:main}
\end{equation}

In the numerical example energies are in eV and lengths in nm. The electron has mass $0.20\,m_0$, with $m_0$ the free-electron mass. The top of the barrier lies at 2.8 eV, and the curvature is $k=0.416$ eV/nm$^2$.

\section{Kemble's formula, simple WKB and a real film}

The barrier is $V_0-\frac12kx^2$, with $\omega=\sqrt{k/m}$, $\ell=\sqrt{\hbar/m\omega}$ and $\varepsilon=(E-V_0)/\hbar\omega$. In the variable $\xi=x/\ell$ the wave equation is $\varphi''+(\xi^2+2\varepsilon)\varphi=0$. Its solution with no wave coming in from the right has $T/R=e^{2\pi\varepsilon}$ and $T+R=1$, hence $T=1/(1+e^{-2\pi\varepsilon})$.

Kemble's formula expresses the transmission through the tunnelling integral
\begin{equation}
K=\int_{-b}^{b}\kappa\,dx,\qquad \kappa=\frac{\sqrt{2m(V-E)}}{\hbar},
\end{equation}
taken between the classical turning points $\pm b$. For $E<V_0$ these satisfy $\frac12kb^2=V_0-E$, so $V-E=\frac12k(b^2-x^2)$. Since $\sqrt{mk}=m\omega$ and $m\omega/\hbar=1/\ell^2$, the decay constant is $\kappa=\sqrt{b^2-x^2}/\ell^2$. The area under a semicircle of radius $b$ is $\pi b^2/2$. With $b^2=2(V_0-E)/k$ and $k\ell^2=\hbar\omega$,
\begin{equation}
K=\frac{\pi b^2}{2\ell^2}=\frac{\pi(V_0-E)}{\hbar\omega}=-\pi\varepsilon .
\label{eq:K}
\end{equation}
The exact transmission is therefore
\begin{equation}
T=\frac1{1+e^{2K}} .
\label{eq:kemble}
\end{equation}

Above the top the turning points are imaginary and the meaning of $K$ must be fixed. In the scaled variable, now allowed to be complex and called $z$, take
\begin{equation}
\kappa(z)=iz\sqrt{1+\frac{2\varepsilon}{z^2}},\qquad \kappa^2=-2\varepsilon-z^2,
\end{equation}
with the root that tends to one at large $|z|$. For $\varepsilon<0$ this function has a cut between the real turning points $\pm a$, where $a=\sqrt{-2\varepsilon}$. Just above the cut on its right half, $z^2$ has a small positive imaginary part. The quantity under the root is then negative with a small positive imaginary part, and the root is $+i\sqrt{a^2/z^2-1}$. Hence $\kappa=-\sqrt{a^2-z^2}$ there. On the left half both $z$ and the root change sign, and the result is the same. Below the cut $\kappa=+\sqrt{a^2-z^2}$. An anticlockwise loop runs to the right below the cut and to the left above it, so each side contributes $+K$ and
\begin{equation}
K=\frac12\oint\kappa(z)\,dz .
\end{equation}
On a large circle $\kappa=iz+i\varepsilon/z+\dots$, and the term in $1/z$ gives $K=\frac12(2\pi i)(i\varepsilon)=-\pi\varepsilon$. The integrand on this circle varies smoothly as $\varepsilon$ passes through zero, while both turning points stay inside. The loop integral thus continues $K$ to negative values above the top, and (\ref{eq:kemble}) holds for the parabola at every real energy.

The simple WKB estimate keeps the squared decay factor of the wave, $T_{\mathrm{W}}=e^{-2K}$. For the parabola this equals $e^{2\pi\varepsilon}=T/R$. It is the ratio of transmitted to reflected flux, whereas the transmission compares the transmitted flux with their sum. The two nearly agree when reflection is almost complete. From (\ref{eq:kemble}),
\begin{equation}
\frac{T_{\mathrm{W}}}{T}=e^{-2K}(1+e^{2K})=1+e^{-2K}\qquad(E\le V_0).
\label{eq:ratio}
\end{equation}
The estimate is too high by a factor of two at the top. It is too high by 1\% of the exact value when $e^{-2K}=0.01$, which by (\ref{eq:K}) happens at the depth
\begin{equation}
V_0-E=\frac{\hbar\omega}{2\pi}\ln100 .
\end{equation}
Above the top there is no forbidden region, and simple WKB predicts full transmission. The exact reflection there is $1/(1+e^{2\pi\varepsilon})$.

The failure near the top can be seen in the wave equation itself. WKB requires the local wavenumber $q=\sqrt{\xi^2+2\varepsilon}$ to change little over one radian of phase, that is, $|q'|/q^2\ll1$. For $\varepsilon=0$ one has $q=|\xi|$ and $|q'|/q^2=1/\xi^2$, which exceeds one within a distance $\ell$ of the top. Closing the gap between the turning points removes the exponential decay, but it does not remove the reflection produced in this region. A classical particle with $E=V_0$ marks the same borderline. Its speed is $\omega|x|$, so the time to go from $x_0$ to $x_1$ on one side is $\omega^{-1}\ln(x_0/x_1)$. This grows without limit as $x_1\to0$: the particle neither crosses nor returns.

Equation (\ref{eq:main}) gives $T(\varepsilon)+T(-\varepsilon)=1$, so the transmission curve is symmetric about the point one half. Its energy scale is $\hbar\omega/2\pi$. A broader top or a heavier particle lowers $\omega$ and sharpens the curve towards the classical step.

As an example, take a tunnel dielectric 5.0 nm thick between a silicon channel and a polysilicon floating gate. Its composition is graded from HfO$_2$-like at the faces to Al$_2$O$_3$-like at the centre, which gives a crested barrier. Rough typical barrier heights above the silicon band edge are 1.5 eV at the faces and 2.8 eV at the crest, and a rough film mass is $0.20\,m_0$. The parabolic grading is a design choice. With half thickness $w=2.5$ nm,
\begin{equation}
k=\frac{2(2.8-1.5)\ \mathrm{eV}}{(2.5\ \mathrm{nm})^2}=0.416\ \mathrm{eV/nm^2}.
\end{equation}
This gives $\hbar\omega=\hbar\sqrt{k/m}=0.398$ eV ($6.38\times10^{-20}$ J) and $\ell=0.978$ nm. The two are consistent, since $k\ell^2=0.416\times0.978^2=0.398$ eV. The scale $\hbar\omega/2\pi$ is 0.0634 eV.

At 0.2 eV below the crest, $\varepsilon=-0.2/0.3981=-0.502$ and $K=1.578$. Simple WKB gives $e^{-3.156}=0.0426$, and the exact value is $0.0426/1.0426=0.0408$. The table compares this and other energies with direct integration of the wave equation for the unlimited parabola, started from an outgoing wave on the right.
\begin{center}
\begin{tabular}{rccc}
$E-V_0$ (eV) & integrated & formula & simple WKB\\
$-0.4$ & 0.0018 & 0.0018 & 0.0018\\
$-0.2$ & 0.0408 & 0.0408 & 0.0426\\
$-0.1$ & 0.171 & 0.171 & 0.206\\
$0$ & 0.500 & 0.500 & 1\\
$+0.1$ & 0.829 & 0.829 & 1\\
$+0.2$ & 0.959 & 0.959 & 1
\end{tabular}
\end{center}
The excess of simple WKB falls to 1\% at $0.0634\times\ln100=0.292$ eV below the crest.

A real film ends. The parabola describes it down to the face level, which is $(2.8-1.5)/0.398=3.27$ units of $\hbar\omega$ below the crest. Electrons below 1.5 eV would have turning points of the parabola outside the film, so (\ref{eq:K}) does not apply to them. The example therefore concerns hot electrons injected near the crest, and not the direct tunnelling of cold ones.

The size of the end effects was found by integrating the wave equation through the finite film, with $\psi$ and $\psi'/m$ continuous at its faces. If the potential continues flat at the face level, the transmission at the crest energy is 0.55 instead of 0.50. If it drops by 1.5 eV to the silicon band edge, the result depends on the silicon valley. With the same mass on both sides, it is 0.44 for $0.19\,m_0$ along the normal and 0.60 for $0.92\,m_0$. At 0.2 eV below the crest the same two masses give 0.087 and 0.020, against the ideal 0.041. The faces thus matter more in this film than the WKB error at that depth.

The two masses shift the transmission in opposite directions, and at 0.2 eV below the crest each shift has the opposite sign to that at the crest. The calculations do not isolate the cause. The signs at the crest belong to this thickness: for a film 4.6 nm thick with the same barrier heights the crest values are 0.60 for $0.19\,m_0$ and 0.45 for $0.92\,m_0$, in the reverse order.

Other changes were made one at a time from the case with silicon mass $0.19\,m_0$, whose crest value is 0.44. A film mass that falls smoothly to $0.15\,m_0$ at the faces gives 0.59. Image forces, with both electrodes treated as metals and a rough optical permittivity of 4, lower the barrier at the centre by 0.050 eV and give 0.60 at the original crest energy. The image energy diverges at the faces, and for this value the potential was cut off at the silicon band edge; cut-offs from 1 eV above to 3 eV below that edge give 0.57 to 0.61. Silicon screens less completely than a metal, so this lowering is an upper estimate.

A uniform field leaves the parabola a parabola. Let the force on the electron be $f>0$ towards positive $x$, which adds $-fx$ to the potential energy. Completing the square,
\begin{equation}
V_0-\tfrac12kx^2-fx=V_0+\frac{f^2}{2k}-\frac k2\left(x+\frac fk\right)^2 .
\end{equation}
The curvature, and with it $\hbar\omega$, is unchanged. For 2 MV/cm, $f=0.2$ eV/nm. The top moves $0.2/0.416=0.48$ nm towards the source and lies $0.04/0.832=0.048$ eV above the potential at the film centre. Measured from the source band edge, the centre itself falls by half of the 1.00 eV drop across the film, so the top is at $2.8-0.5+0.048=2.35$ eV. The ideal transmission at this new top is again one half. The finite film with silicon mass $0.19\,m_0$ gives 0.59.

Motion parallel to the film can matter more than any of these changes. The parallel wavevector is conserved at a smooth planar interface. A deposited oxide is amorphous or polycrystalline and the gate is polysilicon, so in a real stack this holds approximately at best. A (001) silicon surface is assumed. In a silicon valley whose long axis lies along the normal, the in-plane mass is $0.19\,m_0$ and the parallel wavevector is counted from zero. An energy of 0.5 eV carried by this motion becomes $0.5\times0.19/0.20=0.475$ eV in the film. That energy is not available for crossing the barrier. At a total energy equal to $V_0$ the scaled energy is $\varepsilon=-0.475/0.398=-1.19$, and the ideal transmission falls from 0.5 to $5.5\times10^{-4}$. The symbol $E$ in the formula must therefore be read as the total energy less the parallel energy in the film.

The film is an illustrative design, not a measured device. The thickness and the field are plausible for such a film, while the barrier heights and above all the film mass are uncertain. Real films break the assumption of an unlimited parabola with uniform mass. In the cases computed without a field, that moves the crest transmission from 0.50 to values between 0.44 and 0.60. This is not a bound: with the thickness varied from 4.5 to 5.5 nm at the same barrier heights, the two silicon masses give crest values from about 0.3 to about 0.75. A stack of distinct layers without grading has a flat-topped barrier, for which the parabola is a poor model. Further simplifications are not included in these values. A single effective mass is crude for silicon electrons at nearly 3 eV. A valley with $0.19\,m_0$ along the normal is centred at a parallel wavevector near $0.85\times2\pi/0.543\ \mathrm{nm}=9.8\ \mathrm{nm^{-1}}$, whose energy cost in the film the calculations leave out. With strict conservation and a film mass of $0.20\,m_0$ that cost would be about 18 eV, far outside the range of a parabolic band, and such electrons would not cross. The cases with $0.19\,m_0$ therefore show the effect of a band step and a light outer mass, and are not a prediction for that valley. The permittivity varies with composition, so the field in a graded film is not uniform. Inelastic scattering is absent, which requires the time between collisions to be long compared with the time the electron spends in the film. Near the crest that time is several times $1/\omega=1.65$ fs. The thermal energy at 300 K, 0.026 eV, is smaller than $\hbar\omega/2\pi$, but hot electrons may have a much wider spread, over which $T$ must be averaged.

The value one half belongs to the parabola and is not a general property of barrier tops. A barrier $V_0/\cosh^2(x/c)$ with the same height, curvature and mass, where $c$ is set by the curvature, transmits 0.514 at its top. At 0.2 eV below it the integrated transmission is 0.0407, and (\ref{eq:kemble}), with $K$ computed for this barrier, gives 0.0386, which is 5\% lower. At this depth simple WKB, with 0.0402, happens to lie closer. Kemble's formula is then an approximation. It can be expected to serve well when the potential stays close to its parabola over several lengths $\ell$ around the top and falls away smoothly beyond, with no second barrier or abrupt step to send the wave back. The film above extends $2.5/0.978=2.6$ such lengths to each side and then ends abruptly; its computed corrections at the crest are larger. The numerical output below lists the main values, but not those for other film thicknesses, for other cut-offs of the image potential, or for simple WKB on the $1/\cosh^2$ barrier.

\section*{Calculated quantities}
\begin{verbatim}
film thickness 5.0 nm; barrier at faces 1.5 eV, crest 2.8 eV
film mass 0.20 m0; curvature k = 0.4160 eV/nm^2
hbar omega = 0.3981 eV = 6.378e-20 J
hbar omega/(2 pi) = 0.0634 eV
quantum length sqrt(hbar/(m omega)) = 0.978 nm
crest height above faces / (hbar omega) = 3.27
E-V0 (eV) | eps | K | T integrated | T formula | simple WKB
-0.4 | -1.0047 | +3.1565 | 0.00181 | 0.00181 | 0.00181
-0.2 | -0.5024 | +1.5782 | 0.04084 | 0.04084 | 0.04258
-0.1 | -0.2512 | +0.7891 | 0.17105 | 0.17105 | 0.20634
+0.0 | +0.0000 | -0.0000 | 0.50000 | 0.50000 | 1.00000
+0.1 | +0.2512 | -0.7891 | 0.82896 | 0.82895 | 1.00000
+0.2 | +0.5024 | -1.5782 | 0.95916 | 0.95916 | 1.00000
turning-point separation 0.2 eV below top = 1.961 nm
depth where simple WKB is 1% high = 0.2918 eV; ratio found 1.01000
sech^2 barrier, same top and curvature: T at top = 0.5140
sech^2, 0.2 eV below top: T = 0.04073, Kemble = 0.03861
Finite film: T at E-V0 = -0.2, 0, +0.2 eV
  cut parabola, flat outside at face level: 0.0379, 0.5535, 0.9438
  band steps to silicon, film mass in leads: 0.0836, 0.4491, 0.7863
  band steps, silicon mass 0.19 m0: 0.0874, 0.4405, 0.7717
  band steps, silicon mass 0.92 m0: 0.0200, 0.5963, 0.9973
  as 0.19 m0 case, film mass 0.15 m0 at faces: 0.0496, 0.5868, 0.8210
  as 0.19 m0 case, with image forces: 0.1606, 0.6033, 0.8789
image lowering at film centre = 0.0499 eV (optical permittivity 4.0)
field 2.0 MV/cm: voltage across film 1.00 V
  rise of top above film-centre potential = 0.0481 eV
  top moves 0.481 nm towards the source side
  top above source band edge = 2.3481 eV
  T at -0.2, 0, +0.2 eV from that top: 0.0192, 0.5914, 0.9733
in-plane energy 0.5 eV (in-plane mass 0.19 m0): takes 0.475 eV in film
  ideal T at total energy V0 then = 5.55e-04
thermal energy at 300 K = 0.0259 eV
time scale 1/omega = 1.65 fs
\end{verbatim}
